# How the Hole-Density Exponent of NiO Crosses from 1/6 to 1/4: a numerical check

```python
"""Hole density p of NiO whose only defects are nickel vacancies.

Result under test: m = dln(p)/dln(P) = (p + 2 K2) / (4 (p + 3 K2)),
rising from 1/6 (doubly ionized) to 1/4 (singly ionized) with oxygen pressure P.
V0, V1, V2: densities of vacancies with charge 0, -1, -2 (cm^-3).
V0 = K0 sqrt(P), V1 p = K1 V0, V2 p = K2 V1, A = K0 K1.
G0: free energy of forming V0 at 760 Torr; E1, E2: first and second
ionization free energies (eV). Model values are round and illustrative, not fitted to NiO.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize

T = 1300.0
T_USE = 300.0
P_REF = 760.0
SITES = 5.5e22
G0, E1, E2 = 1.3, 0.2, 0.7
GAP = 3.5
EPS_R = 12.0
UNIT = 1e18
kT = sc.k * T / sc.e


def band_density(temperature, mass=1.0):
    """Effective density of states in cm^-3."""
    root = 2 * np.pi * mass * sc.m_e * sc.k * temperature / sc.h**2
    return 2 * root**1.5 * 1e-6


NV = band_density(T)
K0 = SITES * np.exp(-G0 / kT) / np.sqrt(P_REF)
K1 = NV * np.exp(-E1 / kT)
K2 = NV * np.exp(-E2 / kT)
A = K0 * K1
P_STAR = (4 * K2**2 / A)**2
BJERRUM = sc.e**2 / (4 * np.pi * sc.epsilon_0 * EPS_R * sc.k * T) * 1e9


def slope(density, pressure, h=0.1):
    """Central logarithmic derivative of density(pressure)."""
    up = density(pressure * np.exp(h))
    down = density(pressure * np.exp(-h))
    return np.log(up / down) / (2 * h)


def minimise_free_energy(pressure, g0=G0, e1=E1, e2=E2, coulomb=False):
    """Equilibrium V0, V1, V2 from the free energy, without mass action."""
    base = g0 / kT - 0.5 * np.log(pressure / P_REF)
    level = np.array([base, base + e1 / kT, base + (e1 + e2) / kT])
    sites, states = SITES / UNIT, NV / UNIT

    def free_energy(x):
        c = np.exp(x)
        total = c.sum()
        holes = c[1] + 2 * c[2]
        value = np.dot(c, level + x - np.log(sites))
        value += (sites - total) * np.log1p(-total / sites)
        value += holes * (np.log(holes / states) - 1)
        if coulomb:
            ionic = (holes + c[1] + 4 * c[2]) * UNIT * 1e-21
            kappa = np.sqrt(4 * np.pi * BJERRUM * ionic)
            value -= kappa**3 / (12 * np.pi) / (UNIT * 1e-21)
        return value

    x = np.array([-1.0, -1.0, -1.0])
    for _ in range(4):
        x = minimize(free_energy, x, method="Nelder-Mead",
                     options=dict(xatol=1e-9, fatol=1e-14,
                                  maxiter=1500, maxfev=3000)).x
    return np.exp(x) * UNIT


def holes_minimised(pressure):
    c = minimise_free_energy(pressure)
    return c[1] + 2 * c[2]


def holes_model(pressure, gamma=1.0):
    """Root of neutrality; gamma is the activity factor of a unit charge."""
    def balance(lnp):
        p = np.exp(lnp)
        v1 = A * np.sqrt(pressure) / (p * gamma**2)
        v2 = K2 * v1 / (p * gamma**4)
        return np.log(v1 + 2 * v2) - lnp
    return np.exp(brentq(balance, 0.0, 120.0, xtol=1e-13))


def exponent_formula(p):
    return (p + 2 * K2) / (4 * (p + 3 * K2))


def fermi_solution(pressure, e1=E1, e2=E2, degenerate=False):
    """Hole and electron density from the Fermi level, with site exclusion."""
    base = G0 / kT - 0.5 * np.log(pressure / P_REF)

    def hole_density(eta):
        if not degenerate:
            return NV * np.exp(-eta)
        area = quad(lambda t: 2 * t * t / (1 + np.exp(t * t + eta)),
                    0, 8, epsabs=0, epsrel=1e-10)[0]
        return NV * 2 / np.sqrt(np.pi) * area

    def electron_density(eta):
        return NV * np.exp(eta - GAP / kT)

    def charge(eta):
        w0 = np.exp(-base)
        w1 = np.exp(-base - e1 / kT + eta)
        w2 = np.exp(-base - (e1 + e2) / kT + 2 * eta)
        acceptors = SITES * (w1 + 2 * w2) / (1 + w0 + w1 + w2)
        return hole_density(eta) - electron_density(eta) - acceptors

    eta = brentq(charge, -2.0, 20.0, xtol=1e-12)
    return hole_density(eta), electron_density(eta)


def holes_interacting(pressure, full=False):
    """Debye-Hueckel activity factors iterated to self-consistency."""
    gamma = 1.0
    for _ in range(300):
        p = holes_model(pressure, gamma)
        v1 = A * np.sqrt(pressure) / (p * gamma**2)
        v2 = K2 * v1 / (p * gamma**4)
        kappa = np.sqrt(4 * np.pi * BJERRUM * (p + v1 + 4 * v2) * 1e-21)
        new = np.exp(-BJERRUM * kappa / 2)
        done = abs(new - gamma) < 1e-12
        gamma = new
        if done:
            break
    assert done
    return (p, gamma, 1 / kappa) if full else p


def vacancies(pressure):
    p = holes_model(pressure)
    v0 = K0 * np.sqrt(pressure)
    v1 = K1 * v0 / p
    return v0, v1, K2 * v1 / p


def holes_after_cooling(pressure):
    """Holes at T_USE with the total vacancy density frozen in from T."""
    total = sum(vacancies(pressure))
    nv = band_density(T_USE)
    k1 = nv * np.exp(-E1 * sc.e / (sc.k * T_USE))
    k2 = nv * np.exp(-E2 * sc.e / (sc.k * T_USE))

    def balance(lnp):
        p = np.exp(lnp)
        a, b = k1 / p, k1 * k2 / p**2
        return np.log(total * (a + 2 * b) / (1 + a + b)) - lnp
    return np.exp(brentq(balance, 10.0, 60.0, xtol=1e-13))


PRESSURES = (1e-3, 1.0, 760.0)

# Free-energy minimum against mass action, inverse law and exponent.
# Site exclusion (about 1e-4) sets the tolerances.
for P in PRESSURES:
    c = minimise_free_energy(P)
    p = c[1] + 2 * c[2]
    assert np.allclose(c, vacancies(P), rtol=1e-3)
    assert abs((p**3 / (A * (p + 2 * K2)))**2 / P - 1) < 2e-3
    m_num = slope(holes_minimised, P)
    mean_charge = (c[1] + 4 * c[2]) / p
    assert abs(m_num - exponent_formula(p)) < 5e-4
    assert abs(m_num - 1 / (2 * (1 + mean_charge))) < 5e-4

# More neutral vacancies at fixed K0*K1 leave the holes unchanged.
c_ref = minimise_free_energy(760.0)
c_new = minimise_free_energy(760.0, g0=G0 - 0.2, e1=E1 + 0.2)
assert c_new[0] > 5 * c_ref[0]
assert abs((c_new[1] + 2 * c_new[2]) / (c_ref[1] + 2 * c_ref[2]) - 1) < 1e-3

# Suppressing one charge state removes the crossover.
for P in PRESSURES:
    only_double = slope(lambda x: fermi_solution(x, E1 + 3, E2 - 3)[0], P)
    only_single = slope(lambda x: fermi_solution(x, E1, E2 + 3)[0], P)
    assert abs(only_double - 1 / 6) < 1e-3
    assert abs(only_single - 1 / 4) < 1e-3

# Far limits, their intersection, and monotonic rise between them.
low, high = P_STAR * np.exp(-60), P_STAR * np.exp(60)
assert abs(slope(holes_model, low) - 1 / 6) < 1e-4
assert abs(slope(holes_model, high) - 1 / 4) < 1e-4
crossing = 12 * (np.log(holes_model(low)) - np.log(low) / 6
                 - np.log(holes_model(high)) + np.log(high) / 4)
assert abs(crossing - np.log(P_STAR)) < 1e-3
grid = P_STAR * np.exp(np.linspace(-25, 25, 51))
assert np.all(np.diff([slope(holes_model, P) for P in grid]) > 0)

# Pressures at which given fractions of the exponent change are complete.
stage = {}
for f in (0.1, 0.5, 0.9):
    goal = 1 / 6 + f / 12
    found = brentq(lambda s: slope(holes_model, P_STAR * np.exp(s), 0.05)
                   - goal, -30, 30, xtol=1e-9)
    y = 3 * f / (2 * (1 - f))
    assert abs(found - np.log(y**6 / (1 + y)**2)) < 2e-3
    stage[f] = P_STAR * np.exp(found)

# Interacting charges: activity factors against the free-energy minimum.
for P in PRESSURES:
    c = minimise_free_energy(P, coulomb=True)
    assert abs((c[1] + 2 * c[2]) / holes_interacting(P) - 1) < 2e-3

p_top = holes_model(760.0)
p_boltz = fermi_solution(760.0)[0]
p_fermi = fermi_solution(760.0, degenerate=True)[0]
shift_degenerate = p_fermi / p_boltz - 1
shift_exclusion = p_boltz / p_top - 1
shift_coulomb = holes_interacting(760.0) / p_top - 1
p_low, n_low = fermi_solution(1e-3)
assert abs(shift_coulomb) > abs(shift_degenerate) > abs(shift_exclusion)
assert n_low / p_low < 1e-4

window = np.logspace(-3, np.log10(760.0), 25)
p_window = [holes_model(P) for P in window]
fit = np.polyfit(np.log(window), np.log(p_window), 1)
misfit = np.max(np.abs(np.exp(np.polyval(fit, np.log(window))
                              - np.log(p_window)) - 1))

print(f"Temperature: {T:.0f} K, kT = {kT:.4f} eV")
print(f"G0, E1, E2: {G0}, {E1}, {E2} eV")
print(f"Ni site density: {SITES:.2e} cm^-3")
print(f"Hole density of states NV (mass 1 m_e): {NV:.3e} cm^-3")
print(f"K0: {K0:.3e} cm^-3 Torr^-1/2")
print(f"K1: {K1:.3e} cm^-3")
print(f"K2: {K2:.3e} cm^-3")
print(f"A = K0 K1: {A:.3e} cm^-6 Torr^-1/2")
print(f"Crossing of asymptotes P*: {P_STAR:.3f} Torr")
print(f"Hole density 2 K2 at that crossing: {2 * K2:.3e} cm^-3")
print(f"True p at P*, over 2 K2: {holes_model(P_STAR) / (2 * K2):.4f}")
print(f"True exponent at P*: {slope(holes_model, P_STAR):.4f}")
for P in PRESSURES:
    v0, v1, v2 = vacancies(P)
    p = holes_model(P)
    print(f"P = {P:g} Torr: p = {p:.3e} cm^-3, m = {exponent_formula(p):.4f}")
    print(f"  V0, V1, V2: {v0:.3e}, {v1:.3e}, {v2:.3e} cm^-3")
    print(f"  m from free-energy minimum: {slope(holes_minimised, P):.4f}")
for f, P in stage.items():
    print(f"Exponent change {100 * f:.0f}% complete at: {P:.3e} Torr")
print(f"10-90% width: {np.log10(stage[0.9] / stage[0.1]):.2f} decades")
print(f"Straight-line exponent, 0.001-760 Torr: {fit[0]:.4f}")
print(f"Inverse of that exponent: {1 / fit[0]:.2f}")
print(f"Largest misfit in p at the fitted points: {100 * misfit:.1f} %")
print(f"Relative permittivity (rough): {EPS_R:.0f}")
for P in PRESSURES:
    p, gamma, debye = holes_interacting(P, full=True)
    print(f"With Coulomb interaction, P = {P:g} Torr: p = {p:.3e} cm^-3")
    print(f"  m = {slope(holes_interacting, P):.4f}, "
          f"gamma = {gamma:.3f}, Debye length = {debye:.2f} nm")
print(f"Coulomb change of p at 760 Torr: {100 * shift_coulomb:.1f} %")
print(f"Degeneracy change of p at 760 Torr: {100 * shift_degenerate:.2f} %")
print(f"Site-exclusion change of p at fixed site number, 760 Torr: {100 * shift_exclusion:.4f} %")
print(f"Electron/hole ratio at 0.001 Torr (gap {GAP} eV): {n_low / p_low:.1e}")
for label, states in (("hole mass 2 m_e", band_density(T, 2.0)),
                      ("small polarons on Ni sites", SITES)):
    print(f"P* for {label}: {P_STAR * (states / NV)**2:.3e} Torr")
for P in PRESSURES:
    print(f"Cooled to {T_USE:.0f} K, grown at {P:g} Torr: "
          f"p = {holes_after_cooling(P):.3e} cm^-3, "
          f"exponent = {slope(holes_after_cooling, P):.4f}")
print("all good")
```

Output:

```
Temperature: 1300 K, kT = 0.1120 eV
G0, E1, E2: 1.3, 0.2, 0.7 eV
Ni site density: 5.50e+22 cm^-3
Hole density of states NV (mass 1 m_e): 2.264e+20 cm^-3
K0: 1.820e+16 cm^-3 Torr^-1/2
K1: 3.797e+19 cm^-3
K2: 4.376e+17 cm^-3
A = K0 K1: 6.912e+35 cm^-6 Torr^-1/2
Crossing of asymptotes P*: 1.228 Torr
Hole density 2 K2 at that crossing: 8.752e+17 cm^-3
True p at P*, over 2 K2: 1.3247
True exponent at P*: 0.2057
P = 0.001 Torr: p = 2.946e+17 cm^-3, m = 0.1819
  V0, V1, V2: 5.757e+14, 7.420e+16, 1.102e+17 cm^-3
  m from free-energy minimum: 0.1819
P = 1 Torr: p = 1.112e+18 cm^-3, m = 0.2049
  V0, V1, V2: 1.820e+16, 6.219e+17, 2.448e+17 cm^-3
  m from free-energy minimum: 0.2049
P = 760 Torr: p = 4.750e+18 cm^-3, m = 0.2320
  V0, V1, V2: 5.019e+17, 4.011e+18, 3.695e+17 cm^-3
  m from free-energy minimum: 0.2319
Exponent change 10% complete at: 1.933e-05 Torr
Exponent change 50% complete at: 2.238e+00 Torr
Exponent change 90% complete at: 3.536e+04 Torr
10-90% width: 9.26 decades
Straight-line exponent, 0.001-760 Torr: 0.2050
Inverse of that exponent: 4.88
Largest misfit in p at the fitted points: 5.7 %
Relative permittivity (rough): 12
With Coulomb interaction, P = 0.001 Torr: p = 3.283e+17 cm^-3
  m = 0.1902, gamma = 0.942, Debye length = 9.04 nm
With Coulomb interaction, P = 1 Torr: p = 1.329e+18 cm^-3
  m = 0.2176, gamma = 0.893, Debye length = 4.72 nm
With Coulomb interaction, P = 760 Torr: p = 6.430e+18 cm^-3
  m = 0.2609, gamma = 0.789, Debye length = 2.26 nm
Coulomb change of p at 760 Torr: 35.4 %
Degeneracy change of p at 760 Torr: -0.40 %
Site-exclusion change of p at fixed site number, 760 Torr: -0.0041 %
Electron/hole ratio at 0.001 Torr (gap 3.5 eV): 1.6e-08
P* for hole mass 2 m_e: 9.823e+00 Torr
P* for small polarons on Ni sites: 7.249e+04 Torr
Cooled to 300 K, grown at 0.001 Torr: p = 3.987e+16 cm^-3, exponent = 0.1178
Cooled to 300 K, grown at 1 Torr: p = 9.314e+16 cm^-3, exponent = 0.1281
Cooled to 300 K, grown at 760 Torr: p = 2.259e+17 cm^-3, exponent = 0.1404
all good
```
